Hysteresis-free negative capacitance and surface-voltage gain in a MOS capacitor

**Definitions and conventions**

A metal gate, a ferroelectric of thickness t_F, an oxide of thickness t_ox and p-type silicon are stacked in that order. Q is the gate charge per unit area. Fields and polarization count as positive when they point from gate to silicon. V_G is the gate voltage measured from flat band, so work functions drop out. ψ is the surface potential of the silicon relative to its neutral interior.

Each layer has a differential capacitance per area, (charge change)/(voltage change): C_ox = ε_ox/t_ox, C_s = dQ/dψ for the silicon, and C_F for the ferroelectric. The oxide and silicon together form the ordinary MOS capacitor,

1/C_MOS = 1/C_ox + 1/C_s.

V_M = ψ + Q/C_ox is the voltage across it. Two gains must be kept apart: the internal gain dV_M/dV_G and the surface gain dψ/dV_G.

The model is one-dimensional, without leakage or trapped charge. The ferroelectric is a single domain whose polarization is zero at Q = 0.

**The ferroelectric.** Gauss's law gives Q = D = ε₀E_F + P. The vacuum term is dropped for now, so Q ≈ P, and the Landau law is

E_F(Q) = aQ + bQ³, a < 0 < b.

The field vanishes at the remanent polarization P_r, so b = −a/P_r². Its slope is

E_F′ = a + 3bQ² = −|a|(1 − 3Q²/P_r²),

which vanishes at |Q| = P_r/√3. There the field magnitude is |a|(P_r/√3)(1 − 1/3) = 2|a|P_r/(3√3). Setting this equal to the coercive field E_c for uniform switching gives

|a| = (3√3/2) E_c/P_r.

The voltage across the layer is t_F E_F, so 1/C_F = t_F E_F′. This is negative for |Q| < P_r/√3 and positive beyond.

**The silicon.** Let v_T = kT/q, u = ψ/v_T and r = (n_i/N_A)². With Boltzmann carriers and full ionization, the charge density at local potential u is

ρ = qN_A[(e^(−u) − 1) − r(e^u − 1)].

Multiply Poisson's equation ε_s ψ″ = −ρ by ψ′ and integrate from the neutral interior, where ψ and ψ′ vanish:

ε_s ψ′²/2 = qN_A v_T F(u), F = e^(−u) + u − 1 + r(e^u − u − 1).

The gate charge is ε_s times the surface field, with the sign of ψ, so Q² = 2ε_s qN_A v_T F. Differentiating with respect to ψ gives 2Q C_s = 2ε_s qN_A F′(u), or

C_s = ε_s qN_A [1 − e^(−u) + r(e^u − 1)]/Q.

The bracket has the sign of u, as has Q. Hence C_s > 0, and C_MOS < C_ox at every charge.

**First derivation: the voltage as a function of charge**

The same Q crosses all layers, and their voltages add:

V_G = V(Q) = ψ(Q) + Q/C_ox + t_F E_F(Q).

Differentiate term by term:

dV/dQ = 1/C_s + 1/C_ox + 1/C_F = 1/C_MOS + 1/C_F.

Where C_F > 0 this is positive. Where C_F < 0 it equals 1/C_MOS − 1/|C_F|, which is positive when

|C_F(Q)| > C_MOS(Q).

If this holds at every charge with C_F < 0, V(Q) increases throughout. It also runs from −∞ to +∞, so each gate voltage has one charge, and slow up and down sweeps trace the same curve. Equality at an isolated charge still leaves V increasing; the slope dQ/dV_G is infinite at that point.

The converse needs a rule for motion away from balance. Take overdamped switching,

R dQ/dt = V_G − V(Q), R > 0.

Suppose the inequality is reversed over some interval. Then there are charges Q₁ < Q₂ with V(Q₁) > V(Q₂). Choose V_G between these two voltages. In an upward sweep from far below, Q cannot pass Q₁, because dQ/dt is negative there for this V_G and all smaller ones. In a downward sweep from far above, Q cannot pass Q₂, because dQ/dt is positive there. The two sweeps hold different charges at the same V_G, which is hysteresis.

For the gains, divide each voltage increment by dV_G = (1/C_MOS − 1/|C_F|)dQ. With dV_M = dQ/C_MOS,

dV_M/dV_G = (1/C_MOS)/(1/C_MOS − 1/|C_F|) = |C_F|/(|C_F| − C_MOS).

With dψ = dQ/C_s, multiplying numerator and denominator by C_s gives

dψ/dV_G = 1/[1 + C_s(1/C_ox − 1/|C_F|)].

The surface gain is the internal gain times the ordinary divider dψ/dV_M = C_ox/(C_ox + C_s). The internal gain exceeds 1 in every stable state with C_F < 0. The surface gain exceeds 1 if the bracket 1/C_ox − 1/|C_F| is negative, which together with stability requires

C_MOS < |C_F| < C_ox.

At |C_F| = C_ox the ferroelectric cancels the oxide's differential voltage, and the surface gain is 1 whatever C_s is. As C_s → 0 both gains tend to 1: a silicon layer that takes no charge gives the ferroelectric nothing to amplify. As |C_F| falls to C_MOS both gains diverge, at the edge of the fold.

**Second derivation: the energy as a function of charge**

Let U_s(Q) be the free energy needed to charge the silicon at fixed temperature, so that dU_s/dQ = ψ. Including the work done by the voltage source, the energy per area is

G(Q) = U_s(Q) + Q²/(2C_ox) + t_F(aQ²/2 + bQ⁴/4) − V_G Q.

The state is a local minimum. The curvature

G″ = 1/C_s + 1/C_ox + t_F E_F′

does not depend on V_G. If it is positive everywhere, G is convex and has one minimum at each voltage, so there is no second state to be trapped in. If G″ < 0 at some charge Q₀, choose V_G so that G′(Q₀) = 0. Then Q₀ is a local maximum. Since the Q⁴ term makes G rise without limit on both sides, there is a minimum on each side of Q₀. A system that moves only downhill stays in the one it came from, and the history matters. The condition G″ > 0 is again |C_F| > C_MOS wherever C_F < 0.

The gain is a ratio of stiffnesses. A voltage step δV_G moves the minimum by δQ = δV_G/G″. The silicon's own stiffness is U_s″ = 1/C_s, so δψ = U_s″ δQ and

dψ/dV_G = U_s″/G″ = (1/C_s)/(1/C_s + 1/C_ox − 1/|C_F|),

the same surface gain. The negative term softens the whole stack but not the silicon, so a given voltage step moves more charge.

**How thick the ferroelectric may be**

Since 1/|C_F| = t_F|E_F′|, the condition over the full range is t_F < t_crit, with

t_crit = min over |Q| < P_r/√3 of (1/C_ox + 1/C_s)/|E_F′|.

A simple sufficient choice is t_F ≤ t_match = 1/(|a|C_ox). Then |C_F| ≥ C_ox > C_MOS and no hysteresis is possible, but the surface gain never exceeds 1. The useful room lies between t_match and t_crit.

Its size follows from strong accumulation, where Q² ≈ 2ε_s qN_A v_T e^(−u) and hence C_s ≈ |Q|/(2v_T). With x = |Q|,

|a|C_ox t ≈ (1 + 2v_T C_ox/x)/(1 − 3x²/P_r²) ≈ 1 + 2v_T C_ox/x + 3x²/P_r²,

to first order in the two small terms. Setting the derivative to zero, −2v_T C_ox/x² + 6x/P_r² = 0, gives

Q*³ = v_T C_ox P_r²/3.

At this charge 2v_T C_ox/Q* = 6Q*²/P_r², so

t_crit ≈ t_match(1 + 9Q*²/P_r²).

If P_r grows at fixed a and C_ox, Q* grows as P_r^(2/3), the correction vanishes and t_crit → t_match. With this classical silicon, a strictly linear negative capacitor therefore leaves no full-range window for surface gain above 1: C_s grows without limit, and at large charge C_MOS approaches C_ox. The window exists because the ferroelectric stiffens before the silicon capacitance becomes very large.

**Worked example**

The parameters are rough values in the regime of hafnium–zirconium oxide on silicon: P_r = 10 µC/cm², E_c = 1.2 MV/cm, t_F = 15 nm, 1.5 nm of SiO₂, N_A = 10¹⁸ cm⁻³ and 300 K. Here E_c is the switching field of a single uniform domain. The value 1.2 MV/cm is of the size measured on hysteresis loops; the uniform-switching field can be much higher, because real films switch by nucleation and domain-wall motion. At fixed P_r, a larger E_c lowers t_match and t_crit in inverse proportion. With the values above,

|a| = 2.598 × (1.2×10⁸ V/m)/(0.10 C/m²) = 3.12×10⁹ m/F,

and C_ox = 2.302 µF/cm² gives t_match = 13.9 nm. The closed form gives Q* = 1.26 µC/cm² and t_crit ≈ 13.93 × (1 + 9 × 0.1257²) = 15.9 nm. The full minimum is 15.96 nm, at Q = −1.17 µC/cm², in accumulation.

As a test, the slow limit of overdamped up and down sweeps was followed on either side of this limit. At 0.98 t_crit the up and down charges coincided at every voltage. At 1.05 t_crit they differed by up to 2.5 µC/cm².

The inversion side alone would allow 16.3 nm. There F ≈ u − 1 + re^u, and eliminating re^u from C_s gives

C_s ≈ [Q² − 2ε_s qN_A v_T(u − 2)]/(2v_T Q).

This is below Q/(2v_T), because part of the charge is depletion charge.

Now take a subthreshold state, ψ = 0.70 V, where Q = 0.473 µC/cm². The oxide drops 0.473/2.302 = 0.206 V and the ferroelectric −0.221 V, so V_G = 0.685 V, slightly less than ψ. The capacitances in µF/cm² are C_s = 0.351, C_MOS = 0.3045 and |C_F| = 2.153, which lies inside the window. The gains are

internal: 2.153/(2.153 − 0.3045) = 1.165,
surface: 1/[1 + 0.351 × (1/2.302 − 1/2.153)] = 1.011.

If the subthreshold current varies as e^(ψ/v_T), the gate swing per decade is ln10·v_T/(dψ/dV_G) = 59.5/1.011 = 58.9 mV. Without the ferroelectric, at the same ψ and the same oxide, the surface gain is 0.868 and the swing 68.6 mV. Most of the improvement is recovery of the oxide's voltage loss; the swing passes the thermal value by only 0.6 mV. Even at t_crit the gain at this ψ is 1.02. The small C_s of depletion multiplies a difference 1/|C_F| − 1/C_ox that the stability condition at larger charge keeps small.

For this stack the classical surface gain in inversion peaks at 1.34, near ψ = 1.07 V. The Boltzmann electron density at the surface is then about 9×10¹⁹ cm⁻³, three times the conduction band's effective density of states, so this peak is overstated: Fermi–Dirac statistics lower it to about 1.2, and a confined inversion layer to about 1.1. The inversion layer already exists there, so this larger gain does not steepen the subthreshold region.

**What the two derivations assume**

Both use the same constitutive laws. The first needs only a voltage–charge curve for each layer, and such curves could be taken from measurement, although an ordinary voltage sweep of the ferroelectric alone jumps over the branch with C_F < 0. It yields gains along any smooth branch, but needs the switching law to show that a fold produces hysteresis.

The second integrates these curves to an energy, which is always possible for a single charge; reading the result as a free energy assumes that the charging is reversible. It also makes a hidden choice visible: the system stays in a local minimum. If thermal escape always brought it to the lowest minimum during the sweep, a fold would produce a jump at one voltage, the same in both directions, and no hysteresis.

Both derivations vary only one charge. Positive curvature in that direction does not show that the uniform state is stable against lateral variation. The energy method can be extended to ask this.

**Break-up into domains**

At flat band, add a ripple p cos(kx) to P, uniform through the film. Let a gradient energy (g/2)(∂P/∂x)² oppose it. The ripple puts a bound charge p cos(kx) on the ferroelectric–oxide boundary; the gate screens the other face. Let Y be the boundary charge amplitude per boundary potential amplitude. The averaged energy per area is (p²/4)S, with

S = t_F(a + gk²) + 1/Y(k).

Above the boundary the potential varies as the hyperbolic sine of k times the distance from the gate, which contributes ε₀k coth(kt_F). In silicon near flat band the linearized equation has decay constant √(k² + (1 + r)/L²), with L² = ε_s v_T/(qN_A), so its admittance is Y_s = ε_s√(k² + (1 + r)/L²). In the oxide, at distance s from the silicon, φ ∝ cosh(ks) + (Y_s/ε_ox k) sinh(ks). Taking ε_ox(dφ/ds)/φ at s = t_ox, and writing τ = tanh(kt_ox),

Y = ε₀k coth(kt_F) + ε_ox k (Y_s + ε_ox kτ)/(ε_ox k + Y_s τ).

As k → 0, Y → ε₀/t_F + C_MOS, and S > 0 is the series condition with the vacuum term kept. At finite k the boundary charges alternate in sign, their potential is weaker, and less of the restoring term survives.

In the example the uniform mode is stable at flat band, but suppressing every ripple of this kind needs g of at least 2.5×10⁻⁹ m³/F. A ripple uniform through the film is not the softest one: at the critical wavenumber kt_F is about 8, the opposing field is confined near the boundary, and letting p vary with depth raises the requirement to about 4.7×10⁻⁹ m³/F. This counts only the vacuum response of the film to fields along its plane; a dielectric response in that direction would raise the requirement. With a rough value of 5×10⁻¹⁰ m³/F, a film with reflecting side walls must be narrower than about 1.4 nm, or 1.3 nm once p may vary with depth. A wider film leaves the uniform state even though |C_F| > C_MOS. A conducting layer at the boundary makes matters worse: it holds the potential uniform, so the term 1/Y disappears for every k ≠ 0.

**Other neglected effects and the real case**

*Vacuum term.* With D = ε₀E_F + P, the slope becomes dE_F/dD = E_F′/(1 + ε₀E_F′), which is larger in magnitude where E_F′ < 0. This lowers t_crit from 15.96 to 15.6 nm.

*Temperature.* At 358 K, with a and b held fixed, t_crit is 16.2 nm. A temperature dependence of a would add its own shift.

*Quantum inversion layer.* The classical model places the electrons too close to the surface, mainly because it leaves out their quantum confinement. An estimate for a (100) surface uses one subband, with mass m = 0.916 m₀ normal to the surface and trial function ze^(−κz/2). For sheet density N and depletion density N_dep its level is

E₀ = ħ²κ²/(8m) + (q²/ε_sκ)(3N_dep + 33N/16).

The 3/κ is the mean depth, and 33/(16κ) is the mean of the smaller of two electrons' depths. In the energy to be minimized the electron–electron term is halved, to count each pair once, so κ³ = 12mq²(N_dep + 11N/32)/(ε_sħ²). With the two-dimensional density of states g₂ = 2(0.19 m₀)/(πħ²) of the two valleys that have this normal mass, and N_dep held fixed at its depletion value for ψ = 2v_T ln(N_A/n_i),

1/C_inv = (1/q²) d/dN {E₀ + kT ln[e^(N/(g₂kT)) − 1]}.

At N = 5.35×10¹² cm⁻² this level is 0.200 eV, against 0.194 eV from a self-consistent one-subband solution. Putting 1/C_inv in place of the classical 1/C_s raises the inversion-side t_crit from 16.3 to 19.5 nm. At that thickness the subthreshold gain, with the classical depletion capacitance kept, would be 1.06. Accumulated holes were not treated this way, so 19.5 nm is not a full-range limit. At the charge that sets the 15.96 nm, the classical hole density at the surface exceeds 10²⁰ cm⁻³, more than the valence band's effective density of states. Boltzmann statistics then overestimate C_s, so 15.96 nm is the limit of the classical model and not a precise value for real silicon. Fermi–Dirac statistics alone move it to between 16.8 and 17.6 nm, for a valence-band effective density of states between 3.1×10¹⁹ and 1.0×10¹⁹ cm⁻³.

*Oxide field and leakage.* At the tightest inversion charge the oxide field is 4.1 MV/cm. At Q = P_r it would be 29 MV/cm, beyond the breakdown field of SiO₂, roughly 10 MV/cm. The full polarization is thus out of reach, but the charges that set t_crit are not. For a rough one-way escape time through the oxide, take one attempt per time h/E₀, each succeeding with probability exp(−2∫K dx). The time is then (h/E₀)exp(2∫K dx), with K = √[2m_ox(Φ − E₀ − qF_ox x)]/ħ, F_ox the oxide field and Φ the barrier. For a rough 3.1 eV barrier and a mass of 0.5 m₀ it is about 0.8 µs. If empty states exist at the ferroelectric boundary, a slower sweep can charge them, and the layers no longer share one Q.

A polycrystalline ferroelectric film can contain many domains, which this model excludes. The assumption most clearly broken is the single domain: at flat band the rough g is five times too small against ripples uniform in depth, and about nine times too small against ripples that vary with depth. The gain of 1.01 therefore describes the constrained uniform state and is not a forecast for a device. For a surface gain above 1 without hysteresis, the design rule is C_MOS < |C_F| at every charge with C_F < 0, and an operating charge at which C_F < 0 and |C_F| < C_ox. It applies to slow sweeps of a one-dimensional stack when uniform polarization, a common charge, and negligible leakage and charge trapping are secured separately. The complete numerical output follows.

Values computed for the example and the checks

```
Remanent polarization: 10.0 uC/cm2
Coercive field: 1.20 MV/cm
Ferroelectric thickness: 15.0 nm
SiO2 thickness: 1.50 nm
Acceptor density: 1.0e+18 cm^-3
Intrinsic density at 300 K: 1.0e+10 cm^-3
Temperature: 300 K
Thermal voltage: 25.85 mV
Landau coefficient a: -3.1177e+09 m/F
Landau coefficient b: 3.1177e+11 m5/(F C2)
Oxide capacitance: 2.302 uF/cm2
Matching thickness (|C_F| = C_ox at Q = 0): 13.93 nm
Critical thickness, full range: 15.96 nm
Charge that sets it: -1.168 uC/cm2
Closed-form critical thickness: 15.91 nm
Closed-form tightest charge magnitude: 1.257 uC/cm2
Critical thickness, inversion side only: 16.33 nm
Charge that sets it, inversion side: 1.419 uC/cm2
Sweep charge gap at 0.98 t_crit: 0.0000 uC/cm2
Sweep charge gap at 1.05 t_crit: 2.459 uC/cm2
Subthreshold surface potential: 0.70 V
Gate voltage from flat band there: 0.685 V
Gate charge there: 0.4731 uC/cm2
Silicon capacitance there: 0.3509 uF/cm2
C_MOS there: 0.3045 uF/cm2
|C_F| there: 2.1528 uF/cm2
Internal gain there: 1.1647
Surface gain there: 1.0107
Surface gain without ferroelectric: 0.8677
Surface gain at t_crit: 1.0215
Thermal swing limit: 59.53 mV/decade
Swing with ferroelectric: 58.90 mV/decade
Swing without ferroelectric: 68.60 mV/decade
Peak surface gain in inversion: 1.34
Surface potential at peak: 1.069 V
Gate charge at peak: 1.063 uC/cm2
Critical thickness with vacuum term: 15.58 nm
Critical thickness at 358 K: 16.23 nm
Inversion density at tight charge: 5.35e+12 cm^-2
Lowest subband, variational: 0.200 eV
Lowest subband, self-consistent: 0.194 eV
Critical thickness, quantum inversion: 19.47 nm
Subthreshold surface gain at that thickness: 1.0629
Oxide field at inversion tight charge: 4.11 MV/cm
Oxide field if Q reached P_r: 29.0 MV/cm
Tunnelling barrier (rough): 3.1 eV
Tunnelling mass (rough): 0.5 m0
Tunnelling escape time: 8.1e-07 s
Gradient coefficient (rough): 5.0e-10 m3/F
Gradient coefficient needed for one domain: 2.5e-09 m3/F
Largest single-domain width at rough value: 1.43 nm
```
